\section*{Delaunay Coupling Coefficients and Maximum-Principle Failure at Obtuse Interface Triangles, part 2}

The electrostatic potential $\phi$ in a charge-free two-dimensional cross-section obeys $\nabla\cdot(\varepsilon\nabla\phi)=0$, where $\varepsilon$ is the relative permittivity, constant in each triangle; $\varepsilon_0$ has been divided out. Lengths are in nm, potentials in V, and fluxes are per unit depth. The discrete potential is linear in each triangle. Dirichlet nodes have prescribed values; the other nodes are free. Outer boundary without a contact carries no flux.

The balance at a free node is
\begin{equation}
\sum_jT_{ij}(\phi_i-\phi_j)=0,\qquad
T_{ij}=\frac12\sum_t\varepsilon_t\cot\theta_t .
\label{eq:recap}
\end{equation}
The sum for $T_{ij}$ runs over the triangles $t$ sharing edge $ij$, and $\theta_t$ is the angle facing that edge. For an edge of length $l_{ij}$, the box face between its end nodes has signed length $\tfrac12l_{ij}\cot\theta_t$ in each triangle.

The energy matrix has $K_{ij}=-T_{ij}$ for $i\neq j$ and $K_{ii}=\sum_jT_{ij}$. Its free-node block $K_{FF}$ is positive definite, so the solution is unique. The discrete maximum principle says that every free value lies between the smallest and largest Dirichlet values, whatever these are. It holds if all couplings to free nodes are nonnegative.

An interior edge faced by angles $\alpha$ and $\beta$ satisfies the Delaunay condition if $\alpha+\beta\le\pi$. At an interface with $\varepsilon_1>\varepsilon_2$, let $\alpha$ lie in material 1 and $\beta$ in material 2. The coupling vanishes at
\begin{equation}
\cot\alpha^*=-\frac{\varepsilon_2}{\varepsilon_1}\cot\beta,
\qquad
\alpha^*=\frac\pi2+\arctan\left(\frac{\varepsilon_2}{\varepsilon_1}\cot\beta\right).
\label{eq:critical}
\end{equation}
On a Delaunay mesh it is negative when
\begin{equation}
\alpha^*<\alpha\le\pi-\beta .
\label{eq:window}
\end{equation}

The first three lines of the computed results refer to earlier tests: a random Delaunay mesh with $\varepsilon=1$, where the boundary weights $W_{ib}$ are defined by $\phi_i=\sum_bW_{ib}\phi_b$ over Dirichlet nodes $b$, and 1000 random pairs of triangles sharing an edge.

\subsection{A patch with one free node}

Take rough relative permittivities of 9.7 for 4H-SiC and 3.9 for SiO$_2$. The interface is the line $y=0$, with SiC above. The free node is $A=(0,0)$. Its six neighbours, all Dirichlet nodes, are in nm
\begin{align}
B&=(20,0), & C&=(10,6), & C'&=(-10,6),\nonumber\\
B'&=(-20,0), & D'&=(-10,-20), & D&=(10,-20).
\end{align}
Six triangles join $A$ to successive neighbours.

Edge $AB$ is faced by $\alpha$ at $C$ and $\beta$ at $D$. Both triangles are isosceles, with $\tan(\alpha/2)=10/6$ and $\tan(\beta/2)=10/20$. From $\cot x=[1-\tan^2(x/2)]/[2\tan(x/2)]$,
\begin{equation}
\cot\alpha=-0.5333,\qquad\cot\beta=0.7500 ,
\end{equation}
so $\alpha=118.1^\circ$ and $\beta=53.1^\circ$. Their sum is $171.2^\circ$, and the edge satisfies the Delaunay condition. Edge $AC$ is faced by two angles of about $31^\circ$, and $AD$ by two of about $63^\circ$, so they satisfy it too. The other edges at $A$ follow by symmetry.

For this $\beta$, the dangerous window is $106.8^\circ<\alpha\le126.9^\circ$, and the patch lies inside it:
\begin{equation}
T_{AB}=\frac12\left[9.7(-0.5333)+3.9(0.7500)\right]=-1.124 .
\end{equation}
With $\varepsilon=1$ on both sides the coupling would be $+0.108$. With the two materials exchanged and the geometry held fixed it would be $+2.60$.

The other couplings are $T_{AC}=9.7\times10/6=16.167$ and $T_{AD}=3.9\times10/20=1.950$. By the left-right symmetry,
\begin{equation}
K_{AA}=2(-1.124+16.167+1.950)=33.985 .
\end{equation}
Set $B$ to 1 V and the other five Dirichlet nodes to 0 V. Then
\begin{equation}
\phi_A=\frac{T_{AB}\,(1\ \mathrm V)}{K_{AA}}
=\frac{-1.124}{33.985}\ \mathrm V=-33.1\ \mathrm{mV}.
\end{equation}
All prescribed values lie between 0 and 1 V, yet the free value is negative. The Delaunay mesh has violated the discrete maximum principle.

\subsection{When a violation must occur}

The result extends to larger meshes. Suppose that Dirichlet node $B$ is coupled to one free node only, called $A$, and that $T_{AB}<0$. Put $\phi_B=V>0$ and set all other Dirichlet values to zero. Moving the known values to the right-hand side gives
\begin{equation}
K_{FF}\phi_F=T_{AB}V\,\mathbf u_A ,
\end{equation}
where $\mathbf u_A$ has a one at $A$ and zeros elsewhere. With $G=K_{FF}^{-1}$,
\begin{equation}
\phi_A=G_{AA}T_{AB}V<0 .
\label{eq:green}
\end{equation}
The sign follows because the inverse of a positive definite matrix is positive definite, so its diagonal entries are positive. The rest of the mesh cannot remove this violation.

A negative coupling does not force a violation in every mesh. Consider two triangles sharing an edge $ab$, symmetric about its perpendicular bisector. Let $a$ and $b$ be free, let the facing corners $C$ and $D$ be Dirichlet nodes, and let the outer edges carry no flux. The solution is unique, so symmetry requires $\phi_a=\phi_b$. The coupling $T_{ab}$ then drops out, and
\begin{equation}
\phi_a=\frac{T_{aC}\phi_C+T_{aD}\phi_D}{T_{aC}+T_{aD}} .
\end{equation}
The two remaining couplings are positive, because the base angles of an isosceles triangle are acute. The value is a proper mean even when $T_{ab}<0$.

\subsection{Refinement}

Split each triangle of the patch into four similar triangles by joining its edge midpoints. The interface angles do not change, so each half of $AB$ again has coupling $-1.124$. At every level, $B$ is coupled to a single free node, its neighbour on the interface. Equation \eqref{eq:green} therefore predicts a negative value whenever $B$ alone is raised to 1 V.

This splitting does not keep the mesh Delaunay inside the SiC. A new edge parallel to the interface may be faced by two angles of $118.1^\circ$. The two triangles form a rhombus, and replacing its long diagonal by the short one gives facing angles of about $62^\circ$. After all such replacements the short sides are faced by angles of about $59^\circ$ or $31^\circ$, and the Delaunay condition holds again. The interface edges must stay, and the two triangles that touch $B$ are unchanged. The violation predicted by \eqref{eq:green} thus survives on the Delaunay version at every level.

The computed values refer to the meshes without these replacements. With $B$ alone at 1 V, the lowest potential is $-33.1$, $-39.7$ and $-41.2$ mV for interface edges of 20, 10 and 5 nm. It stays at $-41.3$ mV for edges from 2.5 down to 0.625 nm. The boundary peak at $B$ narrows with the mesh, so each level solves a different boundary problem.

A second sequence holds the boundary function fixed: it falls linearly from 1 V at $B$ to zero at $C$ and $D$. The potential at $A$ is then $-33.1$, 20.9, 38.8, 42.9, 43.8 and 44.0 mV on the successive meshes. No value is negative after the first refinement, although negative couplings remain. A solution that looks sound for one set of data therefore does not establish the maximum principle for the mesh.

\subsection{Electron continuity}

Electrons are confined here to the SiC, and no electron flux crosses the interface. The oxide cotangent is then absent. An interface edge has the geometric coupling
\begin{equation}
T^{(n)}_{AB}=\tfrac12\cot\alpha ,
\end{equation}
which is negative for every obtuse $\alpha$, whatever the oxide mesh.

Assume steady state, no recombination, a constant diffusion coefficient $\mathcal D$ and nondegenerate electrons. Let $u=q\phi/kT$. Along an edge the particle flux density is
\begin{equation}
F=-\mathcal D\left(\frac{dn}{dx}-n\frac{du}{dx}\right),
\qquad
\frac{d}{dx}\left(ne^{-u}\right)=-\frac F{\mathcal D}e^{-u}.
\end{equation}
Take $F$ constant and $u$ linear along the edge. Integration from $i$ to $j$ gives
\begin{equation}
F=\frac{\mathcal D}{l_{ij}}(u_j-u_i)
\frac{n_ie^{-u_i}-n_je^{-u_j}}{e^{-u_i}-e^{-u_j}} .
\end{equation}
Multiply numerator and denominator by $e^{u_i}$ in the $n_i$ term and by $e^{u_j}$ in the $n_j$ term. With $\mathcal B(x)=x/(e^x-1)$ this becomes the Scharfetter--Gummel flux
\begin{equation}
F=\frac{\mathcal D}{l_{ij}}
\left[n_i\mathcal B(u_i-u_j)-n_j\mathcal B(u_j-u_i)\right].
\end{equation}
Multiplication by the signed face length replaces $1/l_{ij}$ by $T^{(n)}_{ij}$. Both factors $\mathcal B$ are positive, so they cannot repair a negative geometric coupling.

In the SiC half of the patch, $T^{(n)}_{AB}=T^{(n)}_{AB'}=-0.2667$, and the couplings to $C$ and $C'$ are $10/6$ each. Their sum is 2.8. Let $n_B=10^{16}\ \mathrm{cm^{-3}}$, with $10^{12}\ \mathrm{cm^{-3}}$ at the other three nodes. Without a field, $\mathcal B=1$ and
\begin{equation}
n_A\simeq\frac{-0.2667}{2.8}\,10^{16}\ \mathrm{cm^{-3}}
=-9.5\times10^{14}\ \mathrm{cm^{-3}} .
\end{equation}
A potential rising towards $B$ at 0.02 MV/cm gives $-3.9\times10^{14}\ \mathrm{cm^{-3}}$. Reversing the slope gives $-1.8\times10^{15}\ \mathrm{cm^{-3}}$. The density is impossible in all three cases.

\subsection{Clipping and node insertion}

Setting a negative coupling to zero restores the sign but damages the flux balance. A potential proportional to $x$ solves the interface problem, since it has no normal flux at $y=0$. The linear elements represent it without error, so \eqref{eq:recap} must hold for it. Removing one term breaks this balance unless another error compensates.

An uneven patch shows the size of the damage. Keep $A$ and $B$, and move the other nodes to $C=(9,6)$, $C'=(-6,14)$, $B'=(-14,0)$, $D'=(-7,-15)$ and $D=(11,-20)$ nm. The mesh is still Delaunay, with $T_{AB}=-1.079$. For a slope of 1 V per 20 nm the correct value at $A$ is zero. The signed couplings reproduce it, while clipping $T_{AB}$ to zero gives an error of 36 mV.

A geometric cure is to insert the foot $F$ of the perpendicular from the obtuse corner onto the interface edge. The foot lies inside the edge because the angles at its ends are acute. Each new SiC triangle has its right angle at $F$, so the angles facing the two new interface edges are acute. Both sides of the interface must then be checked. In the SiC, the right angle at $F$ contributes nothing to the coupling of edge $AC$, which becomes negative if the next SiC triangle faces that edge with an obtuse angle. The same holds for edge $BC$. In the oxide, the new node may create an obtuse angle. Either case may require further remeshing.

In the symmetric patch, $F=(10,0)$ is also directly above $D$, and a second node $F'=(-10,0)$ is added on $AB'$. Both new nodes are free. The new interface coupling is
\begin{equation}
T_{AF}=\frac12\left(9.7\,\frac6{10}+3.9\,\frac{20}{10}\right)=6.81 .
\end{equation}
The right angles at $F$ contribute nothing to $AC$ and $AD$, whose couplings fall to half their former values, 8.083 and 0.975. The sum at $A$ is $2(6.81+8.083+0.975)=31.74$. At $F$ it is $2(6.81)+16.167+1.950=31.74$, the same number. With $r=6.81/31.74=0.2146$, the three balances are
\begin{equation}
\phi_A=r(\phi_F+\phi_{F'}),\quad
\phi_F=r(\phi_A+1\ \mathrm V),\quad
\phi_{F'}=r\phi_A .
\end{equation}
Substituting the last two in the first gives
\begin{equation}
\phi_A=\frac{r^2}{1-2r^2}\ \mathrm V=50.7\ \mathrm{mV},
\end{equation}
and $\phi_F=225\ \mathrm{mV}$. All couplings to free nodes are nonnegative. The electron density at $A$, for the same prescribed densities and no field, becomes $+1.8\times10^{14}\ \mathrm{cm^{-3}}$.

\subsection{Comparison with a SiC device}

The patch represents a small region near the oxide of a 4H-SiC power transistor. A drop of 1 V over one 20 nm edge is a coarse resolution. The largest fields in the coarse solution are 0.96 MV/cm in SiC and 0.57 MV/cm in the oxide, below rough breakdown fields of 3 and 10 MV/cm. With $B$ alone at 1 V the fields double at each refinement, and the SiC field passes 3 MV/cm at interface edges of 5 nm, so the finer levels of that sequence illustrate the discretization and do not describe a device state. With the fixed boundary function the fields stay below 1.3 MV/cm down to 0.625 nm. Of the neglected effects estimated here, interface charge shifts the potential most. A sheet density of $10^{12}\ \mathrm{cm^{-2}}$, a rough figure for this interface, shifts $\phi_A$ by 0.11 V on the one-node mesh, about three times the undershoot; under refinement the shift settles at 0.091 V. Positive fixed charge could hide the negative sign, but by linearity it leaves the faulty response to $B$ unchanged. Trapped charge that follows the potential makes the problem nonlinear and is not covered by this argument. Doping of $10^{17}\ \mathrm{cm^{-3}}$ shifts $\phi_A$ by 3 mV. A rough permittivity of 10.0 along the crystal axis normal to the interface changes $\phi_A$ to $-36$ mV, and a mobility 1.2 times as large along that axis as in the interface plane changes the zero-field density to $-1.1\times10^{15}\ \mathrm{cm^{-3}}$. If that axis lies along the interface instead, as on a trench sidewall, the values are $-32$ mV and $-8.3\times10^{14}\ \mathrm{cm^{-3}}$. The degeneracy correction at $B$ is about $2\times10^{-4}$ of the Boltzmann density, and an oxide tunnelling exponent of about 170 makes direct tunnelling negligible at this low oxide field. Neither estimate carries over to a biased channel: an inversion layer is far denser than $10^{16}\ \mathrm{cm^{-3}}$, and the exponent falls inversely with the oxide field, to about 33 at 3 MV/cm for the same 1 V drop. In a Boltzmann density, a potential shift of 33 mV, the size of the undershoot, is a factor of 3.6 at 300 K and 2.3 at 450 K. The remaining values are in the numerical output.

\section*{Computed results}
\begin{verbatim}
Random Delaunay mesh: smallest inner coupling = 8.187e-03
Random mesh: smallest boundary weight = 9.690e-05
Quadrilaterals with negative coupling = 124 of 1000
Relative permittivity SiC, SiO2 = 9.7, 3.9
Interface edge = 20.0 nm; contact B = 1.0 V
Corner heights SiC, SiO2 = 6.0, 20.0 nm
Angles alpha, beta = 118.07, 53.13 deg
cot(alpha), cot(beta) = -0.5333, 0.7500
Critical alpha = 106.78 deg
Delaunay limit for alpha = 126.87 deg
T_AB with eps=1 everywhere = 0.1083
T_AB at the SiC/SiO2 interface = -1.1242
T_AB with materials exchanged = 2.5975
T_AC, T_AD = 16.1667, 1.9500
Sum of couplings at A = 33.9850
Potential at A = -33.08 mV
Refinement: edge nm | fixed data: A mV, min mV | spike: min mV
  20.0000 | -33.078, -33.078 | -33.078
  10.0000 | 20.862, 0.000 | -39.722
  5.0000 | 38.846, 0.000 | -41.202
  2.5000 | 42.936, 0.000 | -41.296
  1.2500 | 43.811, 0.000 | -41.299
  0.6250 | 44.013, 0.000 | -41.299
Uneven patch: T_AB = -1.0789
Uneven patch: error at A after clipping = 36.41 mV
Carrier geometric coupling AB = -0.2667
Electron density at B, other nodes = 1.0e+16, 1.0e+12 cm^-3
Electron density at A, no field = -9.513e+14 cm^-3
Lateral potential slope = 0.020 MV/cm
Density at A, slope toward B = -3.887e+14 cm^-3
Density at A, slope reversed = -1.830e+15 cm^-3
Cured mesh: potential at A = 50.71 mV
Cured mesh: potential at new node on AB = 225.46 mV
Cured mesh: electron density at A = 1.825e+14 cm^-3
SiC permittivity along c (rough) = 10.0
Anisotropic permittivity: potential at A = -35.96 mV
Mobility ratio c/basal (rough) = 1.2
Anisotropic mobility: density at A = -1.060e+15 cm^-3
Doping 1.0e+17 cm^-3: shift magnitude = 3.19 mV
Sheet charge 1.0e+12 cm^-2: shift = 106.5 mV
Largest field SiC, SiO2 = 0.957, 0.570 MV/cm
Rough breakdown SiC, SiO2 = 3.0, 10.0 MV/cm
Oxide barrier, mass (rough) = 2.7 eV, 0.42 m_e
Oxide tunnel path, WKB exponent = 17.53 nm, 172.3
Density-of-states mass (rough) = 0.77 m_e; Nc = 1.70e+19 cm^-3
First degeneracy correction at B = 2.09e-04
At 300 K: kT/q = 25.85 mV; exp(|phi_A|q/kT) = 3.59
At 450 K: kT/q = 38.78 mV; exp(|phi_A|q/kT) = 2.35
\end{verbatim}
